# Why unrestricted Hartree-Fock underbinds triplet O2, and which atoms to subtract

## Question

I need the dissociation energy of $\mathrm{O_2}$ as a reference for oxidation energies, and I want to know what unrestricted Hartree-Fock (UHF) gives before adding anything better. The measured well depth is about 5.2 eV (a rough value, zero-point energy removed).

In the small cc-pVDZ basis, at a bond length of 1.21 angstrom, I get two different answers. Subtracting the molecule from two separate triplet atoms gives 1.17 eV. Stretching the triplet molecule to 20 angstrom gives 2.18 eV. Shouldn't these agree? Which one is right, and will a large basis bring it near 5.2 eV? If not, what is missing?

## Answer

The separate atoms are the right reference. To see why, and to find what a large basis can do, start from the energy of one determinant.

### What UHF minimizes

Take fixed nuclei, no relativity and real orbitals, in atomic units. Let $h$ be the kinetic energy plus the attraction to the nuclei. For occupied spin orbitals $i,j$ with spins $\sigma_i,\sigma_j$,

$$E=\sum_i h_{ii}+\tfrac12\sum_{ij}\left(J_{ij}-\delta_{\sigma_i\sigma_j}K_{ij}\right)+V_{nn}.$$

Here $J_{ij}=(ii|jj)$ is the Coulomb repulsion of two orbital densities, $K_{ij}=(ij|ij)$ is the exchange integral, and $V_{nn}$ is the nuclear repulsion. Exchange acts between equal spins because the spin sum in $K$ vanishes otherwise.

Expand the orbitals of spin $\sigma$ in basis functions with coefficient columns $C_i^\sigma$, and set $P^\sigma=\sum_i C_i^\sigma C_i^{\sigma T}$ and $P=P^\alpha+P^\beta$. The two-electron energy is quadratic in the density matrices, so differentiation cancels its factor $\tfrac12$:

$$F^\sigma_{\mu\nu}=\frac{\partial E}{\partial P^\sigma_{\mu\nu}}
=h_{\mu\nu}+\sum_{\lambda\kappa}\left[P_{\lambda\kappa}(\mu\nu|\lambda\kappa)-P^\sigma_{\lambda\kappa}(\mu\lambda|\nu\kappa)\right].$$

Each $C_i^\sigma$ enters $P^\sigma$ twice, so $\partial E/\partial C_i^\sigma=2F^\sigma C_i^\sigma$. Orthonormality, with overlap matrix $S$ and multipliers $\varepsilon_{ji}$, contributes $2\sum_j SC_j^\sigma\varepsilon_{ji}$. Equating the two, and rotating the occupied orbitals of each spin until $\varepsilon$ is diagonal (which leaves $P^\sigma$ unchanged), gives

$$F^\sigma C_i^\sigma=\varepsilon_i^\sigma S C_i^\sigma .$$

The equations are solved repeatedly until $P^\sigma$ reproduces itself.

The atom has 5 up and 3 down electrons: $1s^22s^2$, one doubly occupied $p$ orbital and two singly occupied ones. The molecule has 9 up and 7 down electrons, with two parallel spins in $\pi_g$. In cc-pVDZ, restarts from slightly and randomly rotated orbitals, without imposed symmetry, returned to the same energies within $2\times10^{-6}$ hartree. This supports local minima; it does not prove global ones.

### Why the stretched triplet has the wrong limit

Let $M$ be the spin projection of an atom. The UHF ground state of the atom has $M=+1$ or $M=-1$. Two such atoms give a total of $2$, $0$ or $-2$. Your molecule has total $M_S=1$, which they cannot form.

What you reached is one atom with $M=1$ and one with $M=0$. A true triplet has an $M=0$ component of the same energy, but for electrons in $p_x$ and $p_y$ that component needs two determinants. A single one, with $p_x$ up and $p_y$ down, is an equal mixture of triplet and singlet.

The energy expression gives the cost. Keep the spatial orbitals fixed, with the closed shells equal for both spins, and flip the $p_y$ electron. Its exchange with the closed shells is unchanged, since they hold equal numbers of each spin. The only term lost is $-K_{xy}$, so

$$E(M=0)-E(M=1)=K_{xy}>0 .$$

The sign is certain because $K_{xy}$ is twice the electrostatic self-energy of the charge distribution $p_xp_y$. Letting the orbitals relax changes the size of the gap.

With two atoms 20 angstrom apart in cc-pVDZ, the $M_S=2$ pair lies 0.00000 eV above $2E(\mathrm O)$, while the $M_S=1$ pair lies 1.013 eV above it. This accounts for your discrepancy:

$$1.169+1.013=2.182\ \text{eV}.$$

The extra 1.01 eV is the energy of a badly described atom, not binding. The proper definition is

$$D=2E(\mathrm O)-E(\mathrm O_2),$$

with both atoms in their triplet UHF state.

### Is the molecule itself a good triplet?

Write $\hat S^2=\hat S_-\hat S_++\hat S_z(\hat S_z+1)$. Since $\hat S_-$ is the adjoint of $\hat S_+$, the first term gives the squared norm of $\hat S_+\Psi$. The operator $\hat S_+$ turns each down orbital $j$ into an up orbital in turn. The resulting determinants are mutually orthogonal, because their remaining down orbitals differ. Each survives only to the extent that $j$ lies outside the occupied up space. Its squared norm is $1-\sum_i|\langle i_\alpha|j_\beta\rangle|^2$, and therefore

$$\langle \hat S^2\rangle=S_z(S_z+1)+N_\beta-\sum_{ij}|\langle i_\alpha|j_\beta\rangle|^2 .$$

A pure triplet has 2. In the best basis below, the atom has 2.009 and the molecule 2.043. With $S_z=1$, any contaminant has $S\ge2$ and raises $\langle\hat S^2\rangle$ by at least $6-2=4$ times its weight. The contaminating weight in the molecule is thus at most $0.043/4\approx1.1\,\%$.

### Approaching the basis limit

A quartic through five cc-pVTZ energies between 1.10 and 1.22 angstrom has its minimum at 1.159 angstrom. UHF makes the bond shorter than the measured 1.21 angstrom (rough). I hold the length at 1.159 angstrom while changing the basis:

| Basis | Functions in $\mathrm{O_2}$ | $D$ (eV) |
|---|---:|---:|
| cc-pVDZ | 28 | 1.304 |
| cc-pVTZ | 60 | 1.528 |
| cc-pVQZ without $g$ | 92 | 1.550 |
| cc-pV5Z $s,p,d$ with cc-pVQZ $f$ | 110 | 1.554 |

The last step changes $D$ by 0.004 eV. That alone would be too optimistic an error estimate, because the last two sets share their $f$ functions and neither has $g$ functions. Adding a $g$ shell to cc-pVTZ raises $D$ by 0.019 eV. At the same bond length, full cc-pVQZ gives 1.563 eV, cc-pV5Z 1.569 eV and aug-cc-pVQZ 1.573 eV. The basis limit is therefore near 1.57 eV, about 0.02 eV above the last table entry.

The virial ratio gives an independent check. Take the optimized determinant at bond length $R$, with kinetic energy $T$ and total potential energy $V$. Compress all electron and nuclear coordinates by a factor $\eta$. Kinetic energy scales as $\eta^2$ and every Coulomb term as $\eta$, so

$$W(\eta)=\eta^2T+\eta V,\qquad W'(1)=2T+V .$$

The same change can be viewed as moving the nuclei to $R/\eta$ while the orbitals change too. In a complete basis the orbital change costs nothing to first order, because $E$ is stationary. Only the nuclear motion remains, with $d(R/\eta)/d\eta=-R$ at $\eta=1$:

$$2T+V=-R\frac{dE}{dR}.$$

At the minimum, and for a single atom, the right side is zero and $-V/T=2$. The best basis gives 1.999988 for the atom and 2.000005 for the molecule. The molecular length is the cc-pVTZ minimum; the best-basis minimum lies about 0.0004 angstrom shorter, so the target at this length is about 2.00001, and the ratio moves by about $3\times10^{-5}$ per 0.001 angstrom. Even the cc-pVDZ atom gives 1.9998. A ratio near 2 is thus a necessary sign of a good basis, not an error bar on $D$.

### The result

The best total energies give

$$D=2(-74.81873)-(-149.69455)=0.05709\ \text{hartree}=1.55\ \text{eV}.$$

Compared with the measured depth,

$$\frac{1.55}{5.2}\approx0.30,\qquad 5.2-1.55=3.65\ \text{eV missing}.$$

So UHF recovers about three tenths of the measured depth. The last digit of 1.55 and of 3.65 is not converged: larger sets raise $D$ by about 0.02 eV and lower the missing energy by the same amount, and the 5.2 eV is itself rough. The fraction depends a little on geometry. At the measured bond length the UHF molecule is 0.13 eV higher (from the cc-pVTZ curve), which leaves about 1.42 eV, or 27 %. In neither case does a larger basis rescue the method.

### What is missing

Define the correlation energy $E_c$ as the exact energy of the nonrelativistic model minus its UHF limit; it is negative or zero, since UHF is variational. Substituting $E=E_{\rm UHF}+E_c$ in the definition of $D$, at a fixed bond length, gives

$$D_{\rm exact}-D_{\rm UHF}=2E_c(\mathrm O)-E_c(\mathrm O_2)
=|E_c(\mathrm O_2)|-2|E_c(\mathrm O)| .$$

UHF underbinds when the molecule has more correlation energy than its two atoms. The largest omission is visible in the determinant: the probability of finding an up electron at $\mathbf r_1$ and a down electron at $\mathbf r_2$ is proportional to $\rho_\alpha(\mathbf r_1)\rho_\beta(\mathbf r_2)$. Opposite spins do not avoid each other beyond what the average densities impose. This is not the whole omission: equal spins are kept apart by exchange but are not otherwise correlated either. In cc-pVDZ at 1.21 angstrom, the coupled-cluster singles-and-doubles correlation part of $D$ splits into about 2.0 eV from opposite-spin pairs and 1.1 eV from equal-spin pairs.

Coupled cluster with single, double and perturbative triple excitations, UCCSD(T), restores much of both kinds of correlation. In cc-pVDZ at 1.21 angstrom, with the $1s$ electrons left uncorrelated, it changes the depth from 1.169 to 4.514 eV. The gain of 3.34 eV is 92 % of the missing 3.65 eV. That percentage compares sizes and is not a strict partition, since the two numbers refer to different bases and bond lengths. Within cc-pVDZ at 1.21 angstrom the gap is $5.2-1.169=4.03$ eV, and the gain is 83 % of it. These small-basis numbers are not converged. In the molecule each atom borrows basis functions from its neighbour; computing the atoms in the full two-centre basis (counterpoise) lowers the UCCSD(T) depth to 4.2–4.3 eV and the gain to 3.1–3.2 eV, depending on the orientation of the atom's doubly occupied $p$ orbital. The uncorrected UCCSD(T) value is about 0.7 eV below experiment; I would expect the small basis to be the main reason, but these numbers do not prove it.

### What this means for oxidation

Consider a dry oxidation furnace at about 1300 K, a rough typical temperature, where $kT=0.112$ eV. The well depth is not yet a dissociation enthalpy, but the other corrections are small:

- Zero-point motion lowers the dissociation energy by 0.12 eV, using the UHF vibrational quantum $\hbar\omega=0.244$ eV.
- Scalar relativity changes it by $-0.01$ eV. Spin-orbit splitting of the atoms is of rough size 0.02 eV for the pair.
- Heating adds a thermal term. Two ideal-gas atoms carry $5kT$ of enthalpy. The molecule carries $\tfrac52kT$, plus $kT$ of rotation, plus its vibrational energy above the zero point. The difference is

$$\tfrac32kT-\frac{\hbar\omega}{e^{\hbar\omega/kT}-1}=0.168-0.031=0.137\ \text{eV}.$$

An explicit sum over rotational and vibrational levels also gives 0.137 eV. This estimate leaves out the thermal population of the atoms' spin-orbit levels (about 0.02 eV for the pair) and uses the UHF quantum, which is too large. With the measured quantum of roughly 0.20 eV, the zero-point term is about 0.10 eV, and the thermal term including those levels is about 0.14 eV.

None of these approaches 3.65 eV. Suppose you know accurately the energy $B$ released when a free oxygen atom binds to a solid. Starting from half a molecule instead, the release is $B-D/2$. Using the UHF value of $D$ makes this too large by $3.65/2\approx1.82$ eV per oxygen atom, about 16 times $kT$ in the furnace. If the solid is also treated with UHF, its own error enters $B$, and the total error may be larger or smaller. Cancellation would have to be shown for that solid, so the UHF energy of $\mathrm{O_2}$ is not a safe oxygen reference by itself.

The main values are in the numerical output below.

## Calculated quantities

```
Input: rough measured well depth           5.2 eV
Input: rough measured bond length          1.21 angstrom
Input: oxygen mass                         15.995 u
Input: rough furnace temperature           1300 K
One hartree                                27.21139 eV
UHF bond length (cc-pVTZ)                  1.1587 angstrom
Basis, functions in O2, E(O) eV, E(O2) eV, D eV:
  cc-pVDZ              28   -2035.1985   -4071.7013   1.3043
  cc-pVTZ              60   -2035.7316   -4072.9907   1.5275
  cc-pVQZ without g    92   -2035.8823   -4073.3141   1.5495
  5Z spd + QZ f       110   -2035.9214   -4073.3963   1.5535
Best E(O)                                  -74.81873 hartree
Best E(O2)                                 -149.69455 hartree
Best D                                     0.05709 hartree
Change of D from g functions (TZ + g)      0.0193 eV
Virial ratio -V/T, atom                    1.999988
Virial ratio -V/T, molecule                2.000005
S2 of atom (pure triplet: 2)               2.0091
S2 of molecule (pure triplet: 2)           2.0430
Atoms 20 angstrom apart, MS=2, above 2E(O) 0.00000 eV
Atoms 20 angstrom apart, MS=1, above 2E(O) 1.0133 eV
UHF D / measured well depth                0.299
Missing binding energy                     3.65 eV
Missing energy per oxygen atom             1.82 eV
D at 1.21 angstrom, UHF, cc-pVDZ           1.169 eV
D at 1.21 angstrom, UCCSD(T), cc-pVDZ      4.514 eV
Correlation part of D, cc-pVDZ             3.344 eV
Correlation part / missing energy          0.92
Loss of UHF D at measured bond length      0.134 eV
UHF harmonic vibrational quantum           0.2443 eV
UHF zero-point energy                      0.1222 eV
Scalar-relativistic change of D            -0.0111 eV
kT in the furnace                          0.1120 eV
Mean rotational energy, level sum          0.1120 eV
Mean vibrational energy, level sum         0.0311 eV
Thermal enthalpy change, level sums        0.1370 eV
Thermal enthalpy change, formula           0.1369 eV
Missing energy per atom / kT               16.3
```
